# Why rectification survives threefold symmetry without a Berry curvature dipole: a numerical check

```python
"""Second-order (rectified) current of trigonally warped gapped graphene.
Result under test, for y = (Fermi energy / half gap)^2:
  j_y = X (Ex^2 - Ey^2),  j_x = 2 X Ex Ey,
  X = -16 e^3 warp (hbar v)^2 / (pi hbar n_imp^2 V0^3)
      * sqrt(y) (y-1)^4 (y+2) / ((y+1)^2 (y+3)^4),
while the Berry curvature dipole vanishes by threefold symmetry.
warp: length multiplying the quadratic term of the Dirac Hamiltonian,
n_imp, V0: density and strength of short-range impurities.
Units inside: eV, nm, s; currents are divided by e, forces are e*E in eV/nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

hbar = const.hbar / const.e
charge = const.e
kB = const.k / const.e
speed = 1.0e15                      # nm/s, round value for graphene
hv = hbar * speed                   # eV nm
gap = 0.030                         # half gap, eV
fermi = 0.080                       # eV from mid-gap
n_imp = 3.0e-3                      # 1/nm^2
V0 = 2.0                            # eV nm^2
radius_imp = 2.0                    # nm
field = 1.0e-6                      # V/nm, equal to 10 V/cm
lattice = 0.246                     # nm


def lattice_warp():
    """Warping length from the nearest-neighbour bond sum near the K point."""
    bonds = lattice * np.array([[0, 1 / np.sqrt(3)],
                                [0.5, -0.5 / np.sqrt(3)],
                                [-0.5, -0.5 / np.sqrt(3)]])
    q = 1e-3
    corner = 4 * np.pi / (3 * lattice)
    size = [abs(np.exp(1j * bonds @ np.array([corner + d, 0.0])).sum())
            for d in (q, -q)]
    return (size[1] - size[0]) / (size[1] + size[0]) / q


warp0 = lattice_warp()
assert abs(warp0 / (lattice / (4 * np.sqrt(3))) - 1) < 1e-4


def bands(s, kx, ky, warp, tilt=0.0):
    """Upper-band spinor, energy, energy gradient, Berry curvature."""
    z = kx + 1j * s * ky
    h = hv * (s * kx - 1j * ky - warp * z**2)
    hx = hv * (s - 2 * warp * z)
    hy = hv * (-1j - 2j * s * warp * z)
    H = np.zeros(kx.shape + (2, 2), complex)
    H[..., 0, 0] = gap + s * tilt * hv * kx
    H[..., 1, 1] = -gap + s * tilt * hv * kx
    H[..., 0, 1], H[..., 1, 0] = h, h.conj()
    e, u = np.linalg.eigh(H)
    low, up = u[..., 0], u[..., 1]

    def element(a, b, d):
        return (a[..., 0].conj() * d * b[..., 1]
                + a[..., 1].conj() * d.conj() * b[..., 0])
    gx = element(up, up, hx).real + s * tilt * hv
    gy = element(up, up, hy).real
    curv = -2 * (element(up, low, hx) * element(low, up, hy)).imag
    return up, e[..., 1], gx, gy, curv / (e[..., 1] - e[..., 0])**2


def minus_df(e, mu, kT):
    return 1 / (4 * kT * np.cosh((e - mu) / (2 * kT))**2)


def boltzmann(s, direction, mu, kT, warp, skew=1.0, omega=0.0):
    """Direct first- and second-order solution in one valley (spin 2).
    Returns linear and rectified current / e for unit force."""
    ne, na = 80, 48
    de = 36 * kT / ne
    energy = mu + de * (np.arange(ne) - ne / 2)
    th = 2 * np.pi * np.arange(na) / na
    q = np.sqrt(energy**2 - gap**2)[:, None] / hv
    r = q * np.ones(na)
    for _ in range(60):             # radius of the warped energy contour
        r = q / np.sqrt(1 - 2 * s * warp * r * np.cos(3 * th)
                        + (warp * r)**2)
    up, e, gx, gy, _ = bands(s, r * np.cos(th), r * np.sin(th), warp)
    assert np.max(abs(e - energy[:, None])) < 1e-10
    slope = gx * np.cos(th) + gy * np.sin(th)
    m = r / slope / (2 * np.pi * na)          # states per energy and area
    O = np.einsum('eia,eja->eij', up.conj(), up)
    P = np.einsum('ei,eia,eib->eab', m, up, up.conj())
    M = np.einsum('eia,eab,ejb->eij', up.conj(), P, up)
    w = 2 * np.pi / hbar * n_imp * (
        V0**2 * abs(O)**2
        + skew * V0**3 * 2 * np.pi * (M * O.transpose(0, 2, 1)).imag)
    out = np.einsum('el,elj->ej', m, w)
    L = np.eye(na) * out[:, None, :] - w * m[:, None, :]
    # the shell-constant mode carries no current; give it a finite rate
    L = L + (out[:, :1] / m.sum(1, keepdims=True))[:, :, None] * m[:, None, :]
    fx, fy = direction
    force_grad = fx * gx + fy * gy
    drive = -force_grad * minus_df(energy, mu, kT)[:, None] / hbar
    f1 = np.linalg.solve(L - 1j * omega * np.eye(na),
                         drive[..., None].astype(complex))[..., 0].real
    ke = 2j * np.pi * np.fft.fftfreq(ne, de)[:, None]
    ka = 1j * np.fft.fftfreq(na, 1 / na)
    f1_e = np.fft.ifft(ke * np.fft.fft(f1, axis=0), axis=0).real
    f1_a = np.fft.ifft(ka * np.fft.fft(f1, axis=1), axis=1).real
    along = (-fx * np.sin(th) + fy * np.cos(th)) / r
    drive2 = (force_grad * f1_e + along * f1_a) / hbar
    f2 = np.linalg.solve(L, drive2[..., None])[..., 0]

    def current(f):
        return np.array([-2 * de * np.sum(m * g * f) / hbar
                         for g in (gx, gy)])
    return current(f1), current(f2)


def both(*args, **kw):
    a, b = boltzmann(1, *args, **kw), boltzmann(-1, *args, **kw)
    return a[0] + b[0], a[1] + b[1]


def X_closed(e, warp=warp0):
    y = (e / gap)**2
    return (-16 * warp * hv**2 / (np.pi * hbar * n_imp**2 * V0**3)
            * np.sqrt(y) * (y - 1)**4 * (y + 2)
            / ((y + 1)**2 * (y + 3)**4))


def rates(e):
    """Density of states per valley and spin, 1/tau1, skew rotation rate."""
    nu = e / (2 * np.pi * hv**2)
    x = gap / e
    G = 2 * np.pi * n_imp * V0**2 / hbar
    return (nu, G * nu * (1 + 3 * x**2) / 4,
            np.pi / 4 * G * V0 * nu**2 * x * (1 - x**2))


def sigma_closed(e):
    nu, g1, _ = rates(e)
    return 2 * nu * speed**2 * (1 - (gap / e)**2) / g1


def thermal(func, mu, kT):
    e = np.linspace(max(gap, mu - 30 * kT), mu + 30 * kT, 20001)
    return np.sum(func(e) * minus_df(e, mu, kT)) * (e[1] - e[0])


# --- counting of invariants under threefold rotation
vec, rank3 = 0.0, 0.0
for n in range(3):
    c, d = np.cos(2 * np.pi * n / 3), np.sin(2 * np.pi * n / 3)
    R = np.array([[c, -d], [d, c]])
    sym2 = (np.trace(R)**2 + np.trace(R @ R)) / 2
    vec += np.trace(R) / 3
    rank3 += np.trace(R) * sym2 / 3
assert abs(vec) < 1e-12 and abs(rank3 - 2) < 1e-12


# --- Berry curvature dipole on a square grid (not threefold symmetric)
def dipole(s, tilt):
    k = np.linspace(-0.25, 0.25, 241)
    kx, ky = np.meshgrid(k, k, indexing='ij')
    _, e, gx, gy, curv = bands(s, kx, ky, warp0, tilt)
    wt = 2 * curv * minus_df(e, fermi, 0.002) * (k[1] - k[0])**2
    wt = wt / (2 * np.pi)**2
    return (np.array([np.sum(wt * gx), np.sum(wt * gy)]),
            np.sum(abs(wt) * np.hypot(gx, gy)))


for s in (1, -1):
    D0, D_scale = dipole(s, 0.0)
    assert np.max(abs(D0)) < 1e-6 * D_scale
D_tilt = dipole(1, 0.01)[0] + dipole(-1, 0.01)[0]
assert abs(D_tilt[0]) > 1e-3 * D_scale

# --- algebra: harmonic expression reduces to the compact one
y = sp.symbols('y', positive=True)
ar, b, ai = 4 / (y + 3), 2 / (y + 1), (y - 1) / (y + 3)**2
term_first = -2 * ai * b
term_rest = (y - 1) * (-ai * sp.diff(b, y) + (ar + b) * sp.diff(ai, y)
                       - ai * sp.diff(ar, y))
compact = -4 * (y - 1)**3 * (y + 2) / ((y + 1)**2 * (y + 3)**4)
assert sp.simplify(term_first + term_rest - compact) == 0

# --- skew rate against a numerical Green function at the impurity
nu, g1, w_skew = rates(fermi)
x = gap / fermi
c2, s2 = (1 + x) / 2, (1 - x) / 2
qmax, nq = 1 / radius_imp, 400000
qq = (np.arange(nq) + 0.5) * qmax / nq
zc = fermi + 1e-4j
common = np.sum(qq / (zc**2 - gap**2 - (hv * qq)**2)) * qmax / nq / 2 / np.pi
G1, G2 = (zc + gap) * common, (zc - gap) * common


def third_order(t):
    o = c2 + s2 * np.exp(-1j * t)
    second = c2 * G1 + s2 * G2 * np.exp(-1j * t)
    return 2 * V0**3 * (o.conjugate() * second).real


odd = (third_order(1.0) - third_order(-1.0)) / 2
odd_formula = 2 * np.pi * V0**3 * nu * x * (1 - x**2) / 4 * np.sin(1.0)
assert abs(odd / odd_formula - 1) < 0.01    # finite level broadening
ang = 2 * np.pi * np.arange(64) / 64
prob = abs(c2 / (1 / V0 - G1) + s2 / (1 / V0 - G2) * np.exp(-1j * ang))**2
gam = prob.mean() - (prob * np.exp(-1j * ang)).mean()
skew_all = gam.imag / gam.real
skew_angle = w_skew / g1

# --- full kinetic solution against the closed formula
kT = 0.002
ex, diag = (1.0, 0.0), (np.sqrt(0.5), np.sqrt(0.5))
ref = thermal(X_closed, fermi, kT)
weak = both(ex, fermi, kT, warp0, skew=0.1)[1] / 0.1
assert abs(weak[1] / ref - 1) < 3e-3 and abs(weak[0] / ref) < 1e-3
weak_d = both(diag, fermi, kT, warp0, skew=0.1)[1] / 0.1
assert abs(weak_d[0] / ref - 1) < 3e-3 and abs(weak_d[1] / ref) < 1e-3
low_mu, low_kT = 0.045, 0.0007
low_ref = thermal(X_closed, low_mu, low_kT)
low_num = both(ex, low_mu, low_kT, warp0, skew=0.1)[1][1] / 0.1
assert abs(low_num / low_ref - 1) < 1e-2    # terms nearly cancel here
lin, full = both(ex, fermi, kT, warp0)
assert abs(full[1] / ref - 1) < 0.05        # second order in skew angle
assert abs(lin[0] / thermal(sigma_closed, fermi, kT) - 1) < 0.01
assert abs(lin[1] / lin[0]) < 1e-8          # no linear Hall current

# --- controls: no skew scattering, or no warping
one = boltzmann(1, ex, fermi, kT, warp0, skew=0.0)[1]
none = both(ex, fermi, kT, warp0, skew=0.0)[1]
assert abs(one[0]) > abs(ref)
assert np.max(abs(none)) < 1e-6 * abs(one[0])
flat = both(ex, fermi, kT, 0.0)[1]
assert np.max(abs(flat)) < 1e-5 * abs(ref)

# --- frequency dependence of the rectified current
ac = [both(ex, fermi, kT, warp0, omega=2 * np.pi * f)[1][1] / full[1]
      for f in (1e10, 1e11)]
assert abs(ac[0] - 1) < 0.05

# --- worked example
tau = 1 / g1
kF = np.sqrt(fermi**2 - gap**2) / hv
vF = speed * np.sqrt(1 - x**2)
X0 = X_closed(fermi)
unit = charge                               # A nm / V^2
to_pA_um = 1e15                             # A/nm to pA/um
sigma = sigma_closed(fermi) * charge
mobility = tau * speed**2 / fermi * 1e-14   # cm^2/Vs
peak = minimize_scalar(lambda r: X_closed(r * gap), bounds=(1.2, 15),
                       method='bounded')
curvF = abs(bands(1, np.array([kF]), np.array([0.0]), 0.0)[4][0])
X_dip = tau * abs(D_tilt[0]) / hbar**2
yF = (fermi / gap)**2
first = float(term_first.subs(y, yF) / compact.subs(y, yF))
first_low = float(term_first.subs(y, (low_mu / gap)**2)
                  / compact.subs(y, (low_mu / gap)**2))


def show(label, value, u=''):
    print(f'{label}: {value:.4g} {u}'.rstrip())


show('half gap', gap * 1e3, 'meV')
show('Fermi energy from mid-gap', fermi * 1e3, 'meV')
show('Dirac speed', speed * 1e-9, 'm/s')
show('hbar v', hv, 'eV nm')
show('lattice constant', lattice, 'nm')
show('warping length', warp0, 'nm')
show('impurity density', n_imp * 1e14, 'cm^-2')
show('impurity strength V0', V0, 'eV nm^2')
show('impurity radius', radius_imp, 'nm')
show('field', field * 1e7, 'V/cm')
show('Fermi wave number', kF, '1/nm')
show('electron density', kF**2 / np.pi * 1e14, 'cm^-2')
show('y = (Fermi energy/half gap)^2', yF)
show('transport time tau1', tau * 1e12, 'ps')
show('mobility', mobility, 'cm^2/Vs')
show('skew angle omega*tau1', skew_angle, 'rad')
show('X at T = 0', X0 * unit, 'A nm/V^2')
show('rectified j_y, static field along x', X0 * unit * field**2 * to_pA_um,
     'pA/um')
show('dc j_y, slow ac field of this amplitude',
     X0 * unit * field**2 / 2 * to_pA_um, 'pA/um')
show('linear current density', sigma * field * 1e9, 'uA/um')
show('Fermi energy/half gap at largest |X|', peak.x)
show('largest |X|', -peak.fun * unit, 'A nm/V^2')
show('first term / sum at Fermi energy', first)
show('first term / sum at 45 meV', first_low)
print('Kinetic solution at kT = 2 meV unless stated')
show('X closed, thermally averaged', ref * unit, 'A nm/V^2')
show('X kinetic, skew x 0.1, rescaled', weak[1] * unit, 'A nm/V^2')
show('X kinetic, full skew', full[1] * unit, 'A nm/V^2')
show('X closed at 45 meV, kT 0.7 meV', low_ref * unit, 'A nm/V^2')
show('X kinetic at 45 meV, kT 0.7 meV', low_num * unit, 'A nm/V^2')
show('one valley, no skew: j_x/E^2', one[0] * unit, 'A nm/V^2')
show('two valleys, no skew, relative to one',
     np.max(abs(none)) / abs(one[0]))
show('dipole / its absolute integral, C3 kept', np.max(abs(D0)) / D_scale)
show('dipole with 1% tilt', abs(D_tilt[0]), 'nm')
print('Sizes of neglected effects')
show('dipole part of current/E^2 with 1% tilt (skew part is much larger)', X_dip * unit, 'A nm/V^2')
show('X(10 K)/X(0)', thermal(X_closed, fermi, 10 * kB) / X0)
show('X(77 K)/X(0), impurities only, fixed chemical potential',
     thermal(X_closed, fermi, 77 * kB) / X0)
show('X(10 GHz)/X(static)', ac[0])
show('X(100 GHz)/X(static)', ac[1])
show('skew angle alone, all Born orders / lowest (X changes much more)', skew_all / skew_angle)
show('finite-range Born parameter V0/(pi R hbar v)',
     V0 / (np.pi * radius_imp * hv))
show('kF times impurity radius', kF * radius_imp)
show('rough side-jump scale / skew angle (full side jump is several times larger)', curvF * kF / (vF * tau) / skew_angle)
show('hbar/(Fermi energy tau1)', hbar / (fermi * tau))
show('warping parameter warp*kF', warp0 * kF)
show('field parameter eE tau1/(hbar kF)', field * tau / (hbar * kF))
show('tunnelling exponent pi gap^2/(hbar v eE)',
     np.pi * gap**2 / (hv * field))
show('Joule heat', sigma * field**2 * 1e14, 'W/cm^2')
print('tests ok')
```

Running it gives:

```
half gap: 30 meV
Fermi energy from mid-gap: 80 meV
Dirac speed: 1e+06 m/s
hbar v: 0.6582 eV nm
lattice constant: 0.246 nm
warping length: 0.03551 nm
impurity density: 3e+11 cm^-2
impurity strength V0: 2 eV nm^2
impurity radius: 2 nm
field: 10 V/cm
Fermi wave number: 0.1127 1/nm
electron density: 4.041e+11 cm^-2
y = (Fermi energy/half gap)^2: 7.111
transport time tau1: 0.8357 ps
mobility: 1.045e+05 cm^2/Vs
skew angle omega*tau1: 0.04185 rad
X at T = 0: -0.01305 A nm/V^2
rectified j_y, static field along x: -13.05 pA/um
dc j_y, slow ac field of this amplitude: -6.526 pA/um
linear current density: 6.763 uA/um
Fermi energy/half gap at largest |X|: 5.498
largest |X|: 0.02881 A nm/V^2
first term / sum at Fermi energy: 2.437
first term / sum at 45 meV: 13.49
Kinetic solution at kT = 2 meV unless stated
X closed, thermally averaged: -0.01303 A nm/V^2
X kinetic, skew x 0.1, rescaled: -0.01303 A nm/V^2
X kinetic, full skew: -0.01305 A nm/V^2
X closed at 45 meV, kT 0.7 meV: -0.0005274 A nm/V^2
X kinetic at 45 meV, kT 0.7 meV: -0.0005275 A nm/V^2
one valley, no skew: j_x/E^2: 0.2424 A nm/V^2
two valleys, no skew, relative to one: 1.21e-13
dipole / its absolute integral, C3 kept: 3.47e-14
dipole with 1% tilt: 0.01271 nm
Sizes of neglected effects
dipole part of current/E^2 with 1% tilt (skew part is much larger): 0.003927 A nm/V^2
X(10 K)/X(0): 0.9997
X(77 K)/X(0), impurities only, fixed chemical potential: 0.9875
X(10 GHz)/X(static): 0.9853
X(100 GHz)/X(static): 0.04557
skew angle alone, all Born orders / lowest (X changes much more): 0.8982
finite-range Born parameter V0/(pi R hbar v): 0.4836
kF times impurity radius: 0.2253
rough side-jump scale / skew angle (full side jump is several times larger): 0.04411
hbar/(Fermi energy tau1): 0.009846
warping parameter warp*kF: 0.004001
field parameter eE tau1/(hbar kF): 0.01127
tunnelling exponent pi gap^2/(hbar v eE): 4296
Joule heat: 0.6763 W/cm^2
tests ok
```
